\section*{Mixed, extrapolated and back-propagated double occupancy of the Hubbard dimer}

\section{The problem}

Two sites share one spin-up and one spin-down electron, with Hamiltonian
\begin{equation}
H=-t\sum_\sigma\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U D,\qquad
D=\sum_{i=1}^{2}n_{i\uparrow}n_{i\downarrow},
\end{equation}
where $t>0$ and $U\ge 0$. The observable is the total double occupancy $D$; the value per site is half of it. Energies are measured in $t$ and imaginary times in $1/t$ ($\hbar=1$).

An auxiliary-field calculation projects out the ground state $\Psi$ as an ensemble of walkers, but measures against a trial state $\Phi$. Let $\Phi$ be the restricted Hartree--Fock (RHF) determinant, and define
\begin{align}
D_{\rm var}&=\frac{\langle\Phi|D|\Phi\rangle}{\langle\Phi|\Phi\rangle}, &
D_{\rm mix}&=\frac{\langle\Phi|D|\Psi\rangle}{\langle\Phi|\Psi\rangle},\\
D_{\rm ext}&=2D_{\rm mix}-D_{\rm var}, &
D_{\rm BP}(\tau)&=\frac{\langle\Phi|e^{-\tau H}D|\Psi\rangle}{\langle\Phi|e^{-\tau H}|\Psi\rangle}.
\end{align}
The last is the back-propagated estimator; exact back propagation means $\tau\to\infty$. Assume that the right-hand state is fully converged and that there is no statistical error. Find the error of each estimator, estimate minus exact value, as a function of $U$. For which $U$ does extrapolation improve on the mixed estimator?

\section{A tempting wrong solution}

\subsection*{The states}

Write $|ij\rangle=c^\dagger_{i\uparrow}c^\dagger_{j\downarrow}|0\rangle$. A real closed-shell orbital $(\cos a,\sin a)$ has hopping energy $-2t\sin a\cos a$ per electron. With $x=\sin 2a$, the energy of the determinant is
\begin{equation}
E(x)=-2tx+U(\cos^4a+\sin^4a)=-2tx+U\left(1-\tfrac12x^2\right).
\end{equation}
Reversing the sign of a positive $x$ raises the energy, so the minimum has $x\ge0$. There $dE/dx=-2t-Ux<0$, and the minimum lies at $x=1$: for every $U\ge0$ both electrons occupy the bonding orbital. Together with the doubly occupied antibonding orbital this gives
\begin{align}
\Phi&=\tfrac12\left(|11\rangle+|12\rangle+|21\rangle+|22\rangle\right),\\
\Phi'&=\tfrac12\left(|11\rangle-|12\rangle-|21\rangle+|22\rangle\right).
\end{align}
Since $D$ keeps only $|11\rangle$ and $|22\rangle$,
\begin{equation}
D\Phi=D\Phi'=\tfrac12\left(|11\rangle+|22\rangle\right)=\tfrac12(\Phi+\Phi').
\label{eq:D}
\end{equation}
All four matrix elements of $D$ between $\Phi$ and $\Phi'$ are therefore $\tfrac12$. The hopping energies are $-2t$ and $+2t$. With $u=U/(4t)$, so that $U/2=2tu$, the Hamiltonian in this basis is
\begin{equation}
H=\frac U2+2t\begin{pmatrix}-1&u\\u&1\end{pmatrix}.
\label{eq:H}
\end{equation}
The matrix has eigenvalues $\pm w$, with $w=\sqrt{1+u^2}$. For the lower one try the vector $(1,-s)$. The first row gives $-1-us=-w$, hence
\begin{equation}
\Psi=\Phi-s\Phi',\qquad s=\frac{w-1}{u},\qquad E_0=2t(u-w).
\label{eq:psi}
\end{equation}
At $U=0$ the limit is $s=0$. The two remaining states, $|12\rangle-|21\rangle$ and $|11\rangle-|22\rangle$, have energies $0$ and $U$ and do not couple to these. As $E_0<0$, $\Psi$ is the ground state.

\subsection*{The estimators}

The normalization in (\ref{eq:psi}) is convenient because $\langle\Phi|\Psi\rangle=1$. At once,
\begin{equation}
D_{\rm var}=\tfrac12,\qquad D_{\rm mix}=\tfrac12(1-s),\qquad D_{\rm ext}=\tfrac12-s.
\label{eq:est}
\end{equation}
Exact back propagation turns the left-hand $\Phi$ into $\Psi$, so its result is
\begin{equation}
\langle\Psi|D|\Psi\rangle=\tfrac12-2s\cdot\tfrac12+s^2\cdot\tfrac12=\tfrac12(1-s)^2 .
\label{eq:wrong}
\end{equation}
Taking this for the exact value, one finds a mixed error of $\tfrac12s(1-s)$ and an extrapolated error of $-\tfrac12s^2$. This looks right: extrapolation is designed to cancel the term linear in $\Psi-\Phi$, and a quadratic term remains. The two errors have equal size at $s=\tfrac12$, which will turn out to mean $U=16t/3$. The verdict would be that extrapolation helps below this value and harms above it.

\section{Where it fails}

Apply the rule behind (\ref{eq:wrong}) to the unit operator, whose expectation value must be 1. It gives
\begin{equation}
\langle\Psi|\Psi\rangle=1+s^2 .
\end{equation}
The condition $\langle\Phi|\Psi\rangle=1$ makes the denominator of the mixed estimator equal to one, but it does not normalize $\Psi$. Once the left-hand state has become $\Psi$, the denominator is $\langle\Psi|\Psi\rangle$. Everything up to (\ref{eq:est}) stands; (\ref{eq:wrong}) is too large by the factor $1+s^2$.

The slip may look like a harmless second-order correction. It is of second order, but so is the whole extrapolated error that was claimed, and the order of that error changes when the norm is restored.

\section{The right solution}

\subsection*{Exact value and errors}

Dividing by the norm, and using $(1-s)^2=(1+s^2)-2s$,
\begin{equation}
D_0=\frac{(1-s)^2}{2(1+s^2)}=\frac12-\frac{s}{1+s^2}.
\label{eq:D0}
\end{equation}
Subtraction from (\ref{eq:est}) gives
\begin{align}
D_{\rm mix}-D_0&=-\frac s2+\frac{s}{1+s^2}=\frac{s(1-s^2)}{2(1+s^2)},\label{eq:ms}\\
D_{\rm ext}-D_0&=-s+\frac{s}{1+s^2}=-\frac{s^3}{1+s^2}.\label{eq:es}
\end{align}
To express these through $U$, use $u^2=w^2-1=(w-1)(w+1)$:
\begin{equation}
s^2=\frac{(w-1)^2}{u^2}=\frac{w-1}{w+1},\qquad
1+s^2=\frac{2w}{w+1},\qquad 1-s^2=\frac{2}{w+1}.
\label{eq:sw}
\end{equation}
Then $s/(1+s^2)=(w-1)(w+1)/(2uw)=u/(2w)$, the quotient $(1-s^2)/(1+s^2)$ is $1/w$, and $s^2/(1+s^2)=(w-1)/(2w)$. The results are
\begin{align}
D_0&=\frac12\left(1-\frac uw\right),\\
D_{\rm mix}-D_0&=\frac{s}{2w}=\frac{w-1}{2uw},\label{eq:mix}\\
D_{\rm ext}-D_0&=-\frac{s(w-1)}{2w}=-\frac{(w-1)^2}{2uw}.\label{eq:ext}
\end{align}

\subsection*{Why the extrapolated error is cubic}

Let $\Psi=\Phi+\chi$ with $\langle\Phi|\Phi\rangle=1$, $\langle\Phi|\chi\rangle=0$, $\langle\chi|\chi\rangle=n$, and real matrix elements. For any observable $A$, with $A_{ab}=\langle a|A|b\rangle$, the mixed estimate is $A_{\Phi\Phi}+A_{\Phi\chi}$, so
\begin{align}
A_{\rm ext}-A_0&=A_{\Phi\Phi}+2A_{\Phi\chi}-\frac{A_{\Phi\Phi}+2A_{\Phi\chi}+A_{\chi\chi}}{1+n}\nonumber\\
&=\frac{nA_{\Phi\Phi}-A_{\chi\chi}+2nA_{\Phi\chi}}{1+n}.
\end{align}
The first two terms are quadratic in $\chi$ and the third is cubic. Here $\chi=-s\Phi'$ and $n=s^2$. The quadratic terms are $s^2/2-s^2/2=0$, because $D$ has the same expectation value in $\Phi$ and $\Phi'$. The wrong solution kept $-A_{\chi\chi}$ and lost $nA_{\Phi\Phi}$, which destroyed this cancellation. The cancellation belongs to this observable and this trial state; where the two expectation values differ, a quadratic error remains.

\subsection*{Weak and strong coupling}

For small $u$, $w-1\simeq u^2/2$, and
\begin{equation}
D_{\rm mix}-D_0\simeq\frac u4=\frac{U}{16t},\qquad
D_{\rm ext}-D_0\simeq-\frac{u^3}{8}=-\frac{U^3}{512\,t^3}.
\end{equation}
For large $u$, $u/w=(1+u^{-2})^{-1/2}\simeq1-1/(2u^2)$, and
\begin{equation}
D_0\simeq\frac{4t^2}{U^2},\qquad D_{\rm mix}-D_0\simeq\frac{2t}{U},\qquad D_{\rm ext}-D_0\to-\frac12 .
\end{equation}
The mixed error tends to zero, yet relative to $D_0$ it grows as $U/(2t)$. The reason is that the ground state becomes covalent, with an ionic amplitude of order $t/U$. The exact double occupancy is the square of this amplitude. In the mixed estimator one of the two factors comes from the RHF state, whose ionic amplitude stays at $1/\sqrt2$, so the estimate is linear in $t/U$. Extrapolation fails because $\Psi-\Phi$ is no longer small: $s\to1$ in (\ref{eq:est}) gives $D_{\rm ext}\to-\tfrac12$.

\subsection*{When does extrapolation help?}

The quotient of (\ref{eq:ext}) and (\ref{eq:mix}) is $-(w-1)$. Extrapolation has the smaller error for $w<2$, that is, for
\begin{equation}
0<U<4\sqrt3\,t\approx6.93\,t .
\end{equation}
It yields a negative, hence impossible, double occupancy when $s>\tfrac12$. From (\ref{eq:sw}),
\begin{equation}
\frac{2s}{1-s^2}=\frac{u/w}{1/w}=u ,
\end{equation}
so $u$ rises with $s$, and $s=\tfrac12$ means $u=\tfrac43$, $U=16t/3\approx5.33\,t$. This is the point that the wrong solution took for the crossing of the errors. Between the two values of $U$ the extrapolated result is negative and still closer to the truth than the mixed one.

The mixed error itself has a maximum. By (\ref{eq:mix}) with $u^2=(w-1)(w+1)$, its logarithm is $\tfrac12\ln(w-1)-\tfrac12\ln(w+1)-\ln w$ plus a constant, with derivative
\begin{equation}
\frac{1}{w^2-1}-\frac1w .
\end{equation}
This changes from positive to negative at $w^2-w-1=0$, or $w=(1+\sqrt5)/2$. Then $u^2=w^2-1=w$ and $U=4\sqrt w\,t\approx5.09\,t$, where the error is $0.150$.

\subsection*{The ratio form of extrapolation}

A second extrapolation, which also cancels the linear error, is
\begin{equation}
\frac{D_{\rm mix}^2}{D_{\rm var}}=\frac{(1-s)^2}{2}=(1+s^2)D_0 .
\end{equation}
This is precisely the number that the wrong solution took for the exact value. As an estimator it is respectable: it is positive, and its error relative to $D_0$ is $s^2<1$. Dividing its error $s^2D_0$ by the mixed error (\ref{eq:ms}) gives
\begin{equation}
\frac{s^2(1-s)^2}{s(1-s^2)}=\frac{s(1-s)}{1+s}\le3-2\sqrt2\approx0.172 .
\end{equation}
The maximum follows from a zero derivative, $1-2s-s^2=0$, so $s=\sqrt2-1$, which is $U=4t$. In this model the ratio form therefore improves on the mixed estimator at every $U>0$.

\subsection*{Back propagation}

The excited state in the space of $\Phi$ and $\Phi'$ is $\Psi_1=s\Phi+\Phi'$, orthogonal to $\Psi$. By (\ref{eq:H}) it lies $\varepsilon=4tw$ above the ground state. Since $\Psi+s\Psi_1=(1+s^2)\Phi$,
\begin{equation}
e^{-\tau H}\Phi=\frac{e^{-\tau E_0}}{1+s^2}\left(\Psi+s\,e^{-\varepsilon\tau}\Psi_1\right).
\end{equation}
Its overlap with $\Psi$ is $e^{-\tau E_0}$, because $\langle\Psi|\Psi\rangle=1+s^2$. By (\ref{eq:D}), a matrix element of $D$ is half the product of the coefficient sums of the two states, so $\langle\Psi_1|D|\Psi\rangle=\tfrac12(1+s)(1-s)$. Therefore
\begin{equation}
D_{\rm BP}(\tau)-D_0=e^{-\varepsilon\tau}\,\frac{s(1-s^2)}{2(1+s^2)}=e^{-4tw\tau}\,\frac{w-1}{2uw}.
\label{eq:bp}
\end{equation}
At $\tau=0$ this is the mixed error. It decays as a single exponential, since one excited state couples, and exact back propagation has zero error for every $U$.

\section{Numbers}

Take $U=8t$. Then $u=2$, $w=\sqrt5=2.2361$ and $s=1.2361/2=0.6180$. The estimates are
\begin{align}
D_0&=\tfrac12(1-2/2.2361)=0.0528,\\
D_{\rm mix}&=\tfrac12(1-0.6180)=0.1910,\\
D_{\rm ext}&=0.5-0.6180=-0.1180 .
\end{align}
The errors are $+0.1382$ and $-0.1708$; extrapolation does harm here. The ratio form gives $0.0729$, an error of $+0.0202$. With $\varepsilon=8.944\,t$, back propagation reduces the error to $10^{-3}$ after
\begin{equation}
\tau=\frac{\ln(0.1382/0.001)}{8.944\,t}=\frac{0.551}{t}.
\end{equation}
The errors at other couplings are:
\begin{center}
\begin{tabular}{rrrr}
$U/t$ & mixed & extrapolated & BP, $\tau=0.5/t$\\
1 & $0.0597$ & $-0.0018$ & $0.0076$\\
4 & $0.1464$ & $-0.0607$ & $0.0087$\\
6 & $0.1484$ & $-0.1192$ & $0.0040$\\
8 & $0.1382$ & $-0.1708$ & $0.0016$\\
16 & $0.0947$ & $-0.2957$ & $0.000025$
\end{tabular}
\end{center}
At $U=6t$ the wrong solution would reject extrapolation, although it has the smaller error. At $U=t$ extrapolation even beats back propagation over the short time $0.5/t$; a longer time reverses this.

\section{The same result from auxiliary fields}

In a simulation the left-hand state is propagated along the walkers' own field paths. For the dimer this can be carried out without sampling. Take two walkers, one with up orbital $(\cos\alpha,\sin\alpha)$ and down orbital $(\sin\alpha,\cos\alpha)$, the other with the spins exchanged. Their sum has amplitude $2\sin\alpha\cos\alpha=\sin2\alpha$ on $|11\rangle$ and $|22\rangle$, and $\cos^2\alpha+\sin^2\alpha=1$ on $|12\rangle$ and $|21\rangle$. The corresponding amplitudes of $\Psi$ are $\tfrac12(1-s)$ and $\tfrac12(1+s)$. The sum is thus proportional to $\Psi$ if
\begin{equation}
\sin2\alpha=\frac{1-s}{1+s}.
\end{equation}

For a time step $\Delta\tau$ the interaction on each site is decoupled by
\begin{equation}
e^{-\Delta\tau Un_\uparrow n_\downarrow}=e^{-\Delta\tau U(n_\uparrow+n_\downarrow)/2}\,\frac12\sum_{x=\pm1}e^{\gamma x(n_\uparrow-n_\downarrow)},\quad \cosh\gamma=e^{\Delta\tau U/2}.
\end{equation}
An empty site gives 1 on both sides, a singly occupied one $e^{-\Delta\tau U/2}\cosh\gamma=1$, and a doubly occupied one $e^{-\Delta\tau U}$. The first factor is constant at fixed particle number and cancels in averages. With the one-body hopping matrix $K$, whose off-diagonal elements are $-t$, one step is
\begin{equation}
B_\sigma(x)=e^{-\Delta\tau K/2}\,{\rm diag}\left(e^{\pm\gamma x_1},e^{\pm\gamma x_2}\right)e^{-\Delta\tau K/2},
\end{equation}
with the upper sign for spin up. All entries are positive, as are those of the walker and bonding orbitals. Every overlap is then positive, and no constraint on the paths is needed.

Let $l_\sigma$ be the bonding row vector multiplied from the right by the $B_\sigma$ of a path, latest step first, and $\varphi_\sigma$ the walker orbital before these steps. The path has weight $(l_\uparrow\cdot\varphi_\uparrow)(l_\downarrow\cdot\varphi_\downarrow)$ and local value
\begin{equation}
\sum_iG_{ii\uparrow}G_{ii\downarrow},\qquad G_{ii\sigma}=\frac{l_{\sigma i}\,\varphi_{\sigma i}}{l_\sigma\cdot\varphi_\sigma}.
\end{equation}
Weight times local value is the matrix element of $D$ between the two determinants. Summed over paths and walkers it gives the numerator of $D_{\rm BP}$, and the weights give the denominator. The weight must include the steps made after the measured walker.

The split step changes the left-hand state. Let $\tau_x,\tau_z$ be Pauli matrices in the basis $\Phi,\Phi'$, and put $a=2t\Delta\tau$, $b=U\Delta\tau/2$. The hopping is $-2t\tau_z$ and $UD=\tfrac U2(1+\tau_x)$. Because $\tau_x$ and $\tau_z$ anticommute, $e^{a\tau_z/2}\tau_xe^{a\tau_z/2}=\tau_x$, and one step is, apart from the factor $e^{-b}$,
\begin{equation}
e^{a\tau_z/2}e^{-b\tau_x}e^{a\tau_z/2}=\cosh a\cosh b+\tau_z\sinh a\cosh b-\tau_x\sinh b .
\end{equation}
The exact $-H$ contains $\tau_z-u\tau_x$. The long-time left state is thus $\Phi-s'\Phi'$, where $s'$ belongs to $u'=\tanh b/\sinh a$, and the estimate settles at
\begin{equation}
D_{\rm BP}\to\frac{(1-s)(1-s')}{2(1+ss')} .
\end{equation}
Since $u'=u\,(1-b^2/3-a^2/6+\dots)$, the deviation from $D_0$ is of order $\Delta\tau^2$. This holds for walkers that represent the exact $\Psi$. If the walkers are projected with the same split step, as in a simulation, the right-hand state is also $\Phi-s'\Phi'$, and the estimate settles at (\ref{eq:D0}) with $s'$ in place of $s$. The deviation is then about twice as large: $+0.0054$ instead of $+0.0026$ at $U=8t$, $\Delta\tau=0.1/t$. The mixed estimate becomes $\tfrac12(1-s')$, a shift of $+0.0081$ at the same values.

For $U=8t$, $\Delta\tau=0.1/t$ and six steps, each walker has $4^6=4096$ paths. Their complete sum is $D=0.0560$, an error of $+0.0033$, of which $0.0006$ is due to the finite $\tau=0.6/t$ and $0.0026$ to the time step in the left-hand state (each figure rounded separately). Halving the step at the same $\tau$ lowers the latter to $0.0007$.

The local values have a weighted spread of $0.10$, so $N$ independent paths, drawn with probability proportional to their weights, would carry a statistical error of about $0.10/\sqrt N$. At $\tau=0$ both walkers give the same local value and the spread is zero: with this particular pair of mirror-image walkers the mixed estimator has no noise, but it still has the bias (\ref{eq:mix}). The formulas and the path sum are checked against diagonalization and matrix exponentials in the numerical check. An unconverged or time-step-biased right-hand state, and in larger systems a constraint on the paths, would add errors that (\ref{eq:bp}) does not contain.

\section*{Table of computed values}
\begin{verbatim}
Energies in t, times in 1/t, D = total double occupancy
Example: U = 8.0 t, u = 2.0000, w = 2.236068, s = 0.618034
ground energy = -0.472136 t, gap 4tw = 8.944272 t
D variational = 0.500000
D exact = 0.052786
D mixed = 0.190983, error = +0.138197
D extrapolated = -0.118034, error = -0.170820
D ratio form = 0.072949, error = +0.020163
Back propagation, continuous time, U = 8 t:
  tau = 0.0 /t: D = 0.190983, error = +1.38e-01
  tau = 0.1 /t: D = 0.109287, error = +5.65e-02
  tau = 0.2 /t: D = 0.075886, error = +2.31e-02
  tau = 0.4 /t: D = 0.056648, error = +3.86e-03
  tau = 0.6 /t: D = 0.053432, error = +6.45e-04
  tau = 1.0 /t: D = 0.052804, error = +1.80e-05
tau for error 1e-03: 0.5510 /t
Table: U/t, D exact, mixed, extrapolated, ratio form
     1  0.378732  0.438447  0.376894  0.384472
     2  0.276393  0.381966  0.263932  0.291796
     4  0.146447  0.292893  0.085786  0.171573
     6  0.083975  0.232408 -0.035184  0.108027
     8  0.052786  0.190983 -0.118034  0.072949
    12  0.025658  0.139620 -0.220759  0.038988
    16  0.014929  0.109612 -0.280776  0.024029
Errors: U/t, mixed, extrapolated, ratio, BP at tau=0.5/t
     1 +0.059715 -0.001838 +0.005740 +0.007599
     2 +0.105573 -0.012461 +0.015403 +0.011283
     4 +0.146447 -0.060660 +0.025126 +0.008656
     6 +0.148433 -0.119159 +0.024052 +0.004033
     8 +0.138197 -0.170820 +0.020163 +0.001579
    12 +0.113962 -0.246418 +0.013329 +0.000204
    16 +0.094683 -0.295705 +0.009101 +0.000025
extrapolated D negative above U = 5.333333 t
extrapolated worse than mixed above U = 6.928203 t
largest mixed error 0.150142 at U = 5.0881 t
largest ratio-form/mixed error quotient = 0.1716
Field paths: U = 8 t, dt = 0.1 /t, 6 slices
  walker angle alpha = 0.119159 rad
  paths per walker = 4096, smallest weight = 1.0180
  D from all paths = 0.056040
  weighted spread of local values = 0.100952
  error against exact D = +0.003254
  of which finite tau = +0.000645
  of which time step = +0.002608
  u' = 1.887139, s' = 0.601820
  long-time plateau at this dt = 0.055429
Time-step error at tau = 0.6/t:
  dt = 0.10 /t: +2.608e-03
  dt = 0.05 /t: +6.594e-04
  dt = 0.02 /t: +1.058e-04
  dt = 0.01 /t: +2.647e-05
error quotient dt=0.02 to dt=0.01: 3.9982
\end{verbatim}
